# Why interdiffusion raises a quantum-well level quadratically at first

**Question**

I have an electron in a finite square well, $V=0$ for $|z|<a$ and $V=V_0$ outside, with the same mass $m$ everywhere. Annealing mixes the well and barrier materials, and each interface becomes an error function. I am supposed to show that the ground level rises as the square of the diffusion length, with a coefficient fixed by the slope of the probability density at the interface.

Two things stop me. The potential changes by as much as $V_0/2$ at an interface, over a width of about $L_d$, so I would have guessed a shift linear in $L_d$. And since $V_0/2$ can be larger than the level energy itself, why should I trust first-order perturbation theory? I would also like to know how far the law reaches for something like a GaAs/AlGaAs well.

**Answer**

The linear term cancels because the potential rises on one side of the interface as much as it falls on the other. The coefficient can be found without assuming that the local change of potential is small: differentiate the energy with respect to diffusion time, and only then let the time go to zero.

**The diffused potential**

I use atomic units, with $m$ in electron masses, and measure energy from the original well bottom. Assume a constant diffusivity $D$, equal in both materials, and a band edge linear in composition. Define

$$s=Dt,\qquad L_d=\sqrt{s}.$$

If your diffusion length is $2\sqrt{Dt}$ instead, the quadratic coefficient below must be divided by 4.

The composition obeys the diffusion equation, and $V$ is linear in it, so

$$\frac{\partial V}{\partial s}=\frac{\partial^2V}{\partial z^2}. \tag{1}$$

The solution is the sharp well convolved with the Gaussian

$$g(u)=\frac{e^{-u^2/4s}}{\sqrt{4\pi s}},$$

whose variance is $2s$. The slope of the sharp well is $V_0[\delta(z-a)-\delta(z+a)]$, so after diffusion

$$V'(z)=V_0\,[g(z-a)-g(z+a)]. \tag{2}$$

Integrating from $z=-\infty$, where $V=V_0$, gives

$$V=V_0\left\{1-\tfrac12\left[\operatorname{erf}\frac{z+a}{2L_d}-\operatorname{erf}\frac{z-a}{2L_d}\right]\right\}.$$

**The rate at which the level moves**

Let $\psi_s$ be the real, normalized ground state at stage $s$, and $\rho_s=\psi_s^2$. In the derivative of $E=\langle\psi_s|H|\psi_s\rangle$, the terms from the changing state add up to $E\,d\langle\psi_s|\psi_s\rangle/ds=0$. What remains is the changing potential. With (1) and one integration by parts, whose boundary terms vanish,

$$\frac{dE}{ds}=\int V''\rho_s\,dz=-\int V'\rho_s'\,dz .$$

Insert (2). Since $\rho_s'$ is odd, the two interfaces contribute equally:

$$\frac{dE}{ds}=-2V_0\int_{-\infty}^{\infty} g(u)\,\rho_s'(a+u)\,du. \tag{3}$$

No expansion has been made, so (3) holds for every $s>0$ in this model.

The sign also follows for every $s>0$. A bound state always exists: the trial function $\sqrt\eta\,e^{-\eta|z|}$ has energy $V_0+\eta^2/2m-2aV_0\eta$ to leading order in each part, which is below $V_0$ for small $\eta$. For $z>0$, (2) gives $V'>0$, because $z$ is nearer to $a$ than to $-a$. The level lies between $V(0)$ and $V_0$, so $\psi_s''=2m(V-E)\psi_s$ is first negative and then positive. As $\psi_s'$ vanishes at $z=0$ and at infinity, it is negative in between. Thus $V'\rho_s'<0$ for $z>0$. The product is even in $z$, so $dE/ds>0$: the level keeps rising.

**The quadratic term**

As $s\to0$, $g$ becomes a delta function. The equation $\psi''=2m(V-E)\psi$ has a bounded right-hand side, so $\psi'$, and with it $\rho'$, stays continuous at the interface. Also $\psi_s$ tends to the sharp-well state $\psi$, because the region where the potential has changed shrinks to nothing. With $\rho=\psi^2$,

$$\left.\frac{dE}{ds}\right|_{s\to0}=-2V_0\rho'(a)=2V_0|\rho'(a)|,$$

and therefore

$$E=E_0+c_2L_d^2+\dots,\qquad c_2=2V_0|\rho'(a)|. \tag{4}$$

This agrees with the first-order estimate. Near the right interface, with $u=z-a$, the change of potential is

$$\delta V=-\frac{V_0}{2}\,\operatorname{sgn}(u)\operatorname{erfc}\frac{|u|}{2L_d}.$$

It is odd, so its area is zero and the term $\rho(a)\int\delta V\,du$ vanishes. That is the linear term you expected. The next term needs

$$\int u\,\delta V\,du=-V_0(2L_d)^2\int_0^\infty x\operatorname{erfc}x\,dx=-V_0L_d^2,$$

since integration by parts gives $\int_0^\infty x\operatorname{erfc}x\,dx=\frac{1}{\sqrt\pi}\int_0^\infty x^2e^{-x^2}dx=\frac14$. Multiplying by $\rho'(a)$ and by two interfaces gives (4) again. Physically, the floor rises just inside the interface and the barrier falls just outside. The electron is denser inside, so the rise wins, by an amount proportional to the density slope.

**The coefficient for a square well**

Take $\psi=A\cos kz$ inside and $A\cos(ka)\,e^{-\kappa(|z|-a)}$ outside, with $k^2=2mE_0$ and $\kappa^2=2m(V_0-E_0)$. Matching the slope gives $k\tan ka=\kappa$, hence

$$\cos^2ka=\frac{1}{1+\kappa^2/k^2}=\frac{k^2}{k^2+\kappa^2}=\frac{E_0}{V_0}.$$

For the normalization,

$$1=A^2\left[a+\frac{\sin ka\cos ka}{k}+\frac{\cos^2ka}{\kappa}\right].$$

Use $\sin ka=(\kappa/k)\cos ka$. The last two terms become

$$\cos^2ka\left(\frac{\kappa}{k^2}+\frac1\kappa\right)=\frac{k^2}{k^2+\kappa^2}\,\frac{k^2+\kappa^2}{k^2\kappa}=\frac1\kappa .$$

So $A^2=\kappa/(1+\kappa a)$, and

$$\rho(a)=\frac{E_0}{V_0}\frac{\kappa}{1+\kappa a},\qquad \rho'(a)=-2\kappa\rho(a),\qquad c_2=\frac{4\kappa^2E_0}{1+\kappa a}. \tag{5}$$

**Where the quadratic law stops**

The range is set by the next term of (3), which requires $\rho_s'$ near the interface up to order $\sqrt s$. Compare the diffused and sharp states there. The interface layer changes the outer wave only at order $s$, because $\delta V$ has zero area and a first moment of order $s$. Within the layer, however, $\psi'$ follows the smoothed step. Integrating $\psi_s''=2m(V-E)\psi_s$ across it gives

$$\psi_s'(a+u)=\psi'(a)+2m\psi(a)\,[R(u)-E_0u]+O(s),$$

$$R(u)=V_0\int_{-\infty}^{u}\tfrac12\left[1+\operatorname{erf}\frac{v}{2L_d}\right]dv .$$

With $\psi_s(a+u)=\psi(a)+u\psi'(a)+O(s)$, the density slope $2\psi_s\psi_s'$ is

$$\rho_s'(a+u)=\rho'(a)+4m\rho(a)[R(u)-E_0u]+2u\,\psi'(a)^2+O(s).$$

Averaging over the even function $g$ removes the terms linear in $u$. To average $R$, note that it is the ramp $V_0\max(u,0)$ convolved with $g$. Its average over $g$ is thus $V_0$ times the mean positive part of a Gaussian variable of variance $2s+2s=4s$. For variance $\sigma^2$ that mean is $\sigma/\sqrt{2\pi}$, which here is $\sqrt{2s/\pi}$. So

$$\frac{dE}{ds}=2V_0|\rho'(a)|-8mV_0^2\rho(a)\sqrt{\frac{2s}{\pi}}+O(s).$$

Integrating, with $\int\sqrt s\,ds=\frac23s^{3/2}$,

$$E=E_0+c_2L_d^2-c_3L_d^3+O(L_d^4),\qquad c_3=\frac{16\sqrt2}{3\sqrt\pi}\,mV_0^2\rho(a). \tag{6}$$

Your distrust of first-order theory is justified here. It would keep the sharp-well density in (3), so the ramp would be averaged with variance $2s$ instead of $4s$, and $c_3$ would be too small by a factor $\sqrt2$. The quadratic term is unaffected.

Dividing (6) by $c_2=4V_0\kappa\rho(a)$ gives

$$\frac{c_3}{c_2}=\frac{2\sqrt2}{3\sqrt\pi}\,\frac{2mV_0}{\kappa}\approx0.53\,\frac{2mV_0}{\kappa}. \tag{7}$$

Two limits show what this means.

- **Deep well.** Here $\kappa\to\sqrt{2mV_0}$ and $\kappa a\gg1$, so $c_2\to4\kappa E_0/a$ and $c_3/c_2\to0.53\,\kappa$. The diffusion length must be small compared with the penetration depth $1/\kappa$. As the walls become infinitely high, $c_2$ diverges and the quadratic range shrinks to zero.
- **Shallow well.** For $2mV_0a^2\ll1$, $E_0\to V_0$ and $\tan ka\approx ka$, so $\kappa\approx k^2a\approx2mV_0a$. Then $c_2\to16m^2V_0^3a^2$ and $c_3/c_2\to0.53/a$. The half-width now sets the range.

**Numbers for an 80 Å well**

Take $2a=80$ Å, $V_0=0.23$ eV and $m=0.067$, rough values for GaAs between barriers with about 30% aluminium. In eV and Å, $1/2m$ becomes $3.810/0.067$ eV Å². The matching condition gives $E_0=0.0443$ eV and $\kappa=0.05715$ Å$^{-1}$. From (5), with $\kappa a=2.286$,

$$\rho(a)=\frac{0.0443}{0.23}\times\frac{0.05715}{3.286}=3.35\times10^{-3}\ \text{Å}^{-1},$$

$$|\rho'(a)|=2(0.05715)(3.35\times10^{-3})=3.83\times10^{-4}\ \text{Å}^{-2},$$

$$c_2=2(0.23)(3.83\times10^{-4})=1.76\times10^{-4}\ \text{eV/Å}^2=17.6\ \text{meV/nm}^2 .$$

Equation (7) gives $c_3/c_2=0.0376$ Å$^{-1}$, so the cubic term reaches a tenth of the quadratic one at $L_d=2.7$ Å.

For a check, I solved the Schrödinger equation on a grid for the diffused wells. The rises, in eV, are:

| $L_d$ (Å) | computed | $c_2L_d^2$ | with cubic |
|---|---|---|---|
| 1 | 0.00017 | 0.00018 | 0.00017 |
| 2 | 0.00066 | 0.00070 | 0.00065 |
| 5 | 0.0038 | 0.0044 | 0.0036 |
| 10 | 0.0139 | 0.0176 | 0.0110 |
| 20 | 0.0447 | 0.0704 | 0.0174 |

Relative to the computed rise, the quadratic law is 7% high at 2 Å, 16% high at 5 Å and 27% high at 10 Å. The cubic term helps at small $L_d$, but at 20 Å it makes the estimate worse, so (6) should not be used there.

A sharper test extracts the coefficients. I divided the computed rises at $L_d=0.6,1.2,\dots,3.0$ Å by $L_d^2$ and passed a polynomial through them. Its value at $L_d=0$ is $1.7611\times10^{-4}$ eV/Å², equal to $c_2$ to the digits shown. Its initial slope gives $c_3=6.634\times10^{-6}$ eV/Å³, against $6.630\times10^{-6}$ from (6). Two other wells agree similarly. For $V_0=0.15$ eV, $m=0.067$, $2a=60$ Å the extracted $c_2$ and $c_3$ are $1.6365\times10^{-4}$ and $5.596\times10^{-6}$, against $1.6365\times10^{-4}$ and $5.594\times10^{-6}$ from the formulas. For $V_0=0.30$ eV, $m=0.10$, $2a=50$ Å they are $5.717\times10^{-4}$ and $3.083\times10^{-5}$, against $5.717\times10^{-4}$ and $3.079\times10^{-5}$.

**What a real well changes**

At $L_d=5$ Å the model gives a rise of 3.8 meV. A 60 s anneal would need $D=(5\times10^{-8}\ \text{cm})^2/60\ \text{s}=4.2\times10^{-17}$ cm²/s. A diffusion length of 5 Å is less than two atomic layers, so the continuum picture needs a check. Replacing continuous diffusion by a random walk between layers 2.86 Å apart, a spacing chosen so that 28 layers fill the 80 Å well, still gives 3.8 meV. The GaAs monolayer is 2.83 Å; 28 such layers make a 79 Å well, whose rise is 3.9 meV.

A real barrier has a heavier mass. Then $\psi'/m$ is continuous instead of $\psi'$, and $\rho'(a)$ no longer has a single value. Letting the mass follow the local band edge, up to 0.085 in the barrier, changes the rise from 3.80 to 3.84 meV. A two-band estimate, in which the mass also depends on energy, gives 3.75 meV. Both use a gap of about 1.4 eV and a valence step of about 0.15 eV. The first figure also assumes a mass linear in composition. If $1/m$ is linear instead, between the same end values, the mass averaged across the interface is lower. This adds a small positive term linear in $L_d$, and the rise at 5 Å becomes 4.01 meV. The barrier mass usually quoted for 30% aluminium is nearer 0.092; with it the rise is 3.84 meV for linear $m$ and 4.14 meV for linear $1/m$.

An assumption that can matter more is a band edge linear in composition. Suppose instead $V=V_0f-b\,f(1-f)$, where $f$ is the barrier fraction. The extra term lives at the interface and has a nonzero area. Near $z=a$, $f'=g$, and integrating by parts twice, with $ug=-2sg'$,

$$\int f(1-f)\,du=2\int u f g\,du=4s\int g^2du=\frac{4s}{\sqrt{8\pi s}}=\sqrt{\frac2\pi}\,L_d .$$

The two interfaces therefore add $-2b\rho(a)\sqrt{2/\pi}\,L_d$ to the energy, to leading order. This is the kind of linear term you first expected. For an assumed $b=0.02$ eV and $L_d=0.5$ Å it is $-5.35\times10^{-5}$ eV, against $-5.36\times10^{-5}$ eV computed. At 5 Å the computed change is $-0.6$ meV, about 15% of the rise. In the continuum model with this $b$, the linear term outweighs $c_2L_d^2$ below about 0.6 Å, and the level first falls. That length is far below the layer spacing $d=2.86$ Å, so the fall should not be expected in a crystal. With separate layers, the mixed fraction next to the interface starts as $L_d^2/d^2$, and the bowing term starts as $-4b\rho(a)L_d^2/d$, which is smaller than $c_2L_d^2$ here. For AlGaAs up to 30% aluminium, even the sign of $b$ depends on the published fit of the gap. Scaled to the same depth of 0.23 eV, quadratic fits such as $1.155x+0.37x^2$ or $1.087x+0.438x^2$ eV give $b\approx0.02$ eV and a rise of 3.1 to 3.2 meV at 5 Å. A cubic fit with bowing $-0.127+1.310x$ eV acts like $b\approx-0.04$ eV and gives 5.1 meV. For a real well the rise at 5 Å is therefore uncertain by about 1 meV.

At 300 K, $k_BT$ is 26 meV and the second level lies at 0.163 eV, so its Boltzmann factor relative to the ground level is about 0.01 for the constant mass, and about 0.015 with the two-band mass, which lowers the second level to 0.152 eV. Temperature matters more through the gap: with a rough drift of 0.45 meV/K, a warming of 8.5 K lowers the gap by as much as this diffusion raises the electron level. An optical comparison should therefore be made at one temperature, and it must also include the shift of the hole level, which I have not calculated. Composition-dependent diffusivity, strain and many-electron effects are left out too.

## Table of computed values

```
well width 2a = 80.0 A, depth V0 = 0.230 eV
mass = 0.067 electron masses
hbar^2/(2 m_e) = 3.80998 eV A^2
sharp level E0 = 0.044300 eV
k = 0.027911 1/A, kappa = 0.057145 1/A
rho(a) = 3.349792e-03 1/A
rho'(a): formula -3.82851e-04, grid -3.82850e-04 1/A^2
c2 = 1.76111e-04 eV/A^2 = 17.611 meV/nm^2
c3 = 6.63032e-06 eV/A^3
c3/c2 = 0.03765 1/A
cubic is 10% of quadratic at Ld = 2.66 A
coefficients, formula then computed (eV/A^2, eV/A^3):
 V0=0.23 eV m=0.067 2a=80 A
  c2 1.76111e-04 1.76112e-04; c3 6.6303e-06 6.6341e-06
 V0=0.15 eV m=0.067 2a=60 A
  c2 1.63654e-04 1.63654e-04; c3 5.5939e-06 5.5958e-06
 V0=0.30 eV m=0.100 2a=50 A
  c2 5.71685e-04 5.71696e-04; c3 3.0789e-05 3.0832e-05
Ld (A), rise (eV): computed, quadratic, with cubic
    1 0.000170 0.000176 0.000169
    2 0.000658 0.000704 0.000651
    5 0.003803 0.004403 0.003574
   10 0.013920 0.017611 0.010981
   20 0.044741 0.070444 0.017402
   30 0.072830 0.158500 -0.020518
dE/ds at Ld=5 A: difference 1.43841e-04 eV/A^2
dE/ds at Ld=5 A: integral   1.43839e-04 eV/A^2
example Ld = 5.0 A = 0.50 nm
example rise = 0.003803 eV = 3.803 meV
anneal 60 s implies D = 4.17e-17 cm^2/s
rough gap 1.42 eV, valence step 0.15 eV
band-edge barrier mass = 0.0849 electron masses
band-edge masses: E0 0.041720, rise 0.003836 eV
two-band mass: E0 0.042367, rise 0.003749 eV
bowing test Ld=0.5 A: -5.3562e-05 eV computed
bowing test Ld=0.5 A: -5.3455e-05 eV formula
bowing b=0.020 eV changes example by -0.000586 eV
layer spacing 2.857 A: example rise 0.003801 eV
kT at 300 K = 0.02585 eV
second level of sharp well = 0.162943 eV
Boltzmann factor of second level = 0.0102
rough gap drift = 4.50e-04 eV/K
warming that hides the rise = 8.5 K
```
